# Maxwell's Effective Thermal Conductivity from the Far Dipole Field: a program that tests the result

```python
"""Maxwell's effective thermal conductivity of a dilute dispersion of spheres.

Result under test:
    k_e = k_m (1 + 2 phi beta) / (1 - phi beta),
    beta = (k_i - k_m) / (k_i + 2 k_m)
k_m, k_i : conductivity of matrix and inclusions;  k_e : of the composite
phi      : volume fraction of spheres;  a : sphere radius
Dipole strength S: outside a sphere in the applied field T = G z,
    T = G z (1 - S / r^3),  with S = beta a^3 for a single sphere.
The formula is compared with direct numerical solutions of heat conduction.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import comb, lpmv


def beta_of(k_i, k_m):
    return (k_i - k_m) / (k_i + 2 * k_m)


def maxwell(k_i, k_m, phi):
    x = phi * beta_of(k_i, k_m)
    return k_m * (1 + 2 * x) / (1 - x)


def radial_dipole(layers, k_out, contact=0.0, cells=400):
    """Finite-volume solution for T = f(r) cos(theta); returns S.
    layers: (outer radius, conductivity), from the centre outwards.
    contact: thermal contact resistance at r = 1."""
    h = 1.0 / cells
    b = layers[-1][0]
    n = int(round(2.5 * b * cells))
    r = (np.arange(n) + 0.5) * h
    k = np.full(n, float(k_out))
    for radius, value in reversed(layers):
        k[r < radius] = value
    face = np.arange(1, n) * h
    resistance = h / 2 / k[:-1] + h / 2 / k[1:]
    resistance[np.abs(face - 1) < h / 4] += contact
    link = face**2 / resistance
    r_end = n * h
    end_link = r_end**2 * k[-1] / (h / 2)
    band = np.zeros((3, n))
    band[0, 1:] = link
    band[2, :-1] = link
    band[1] = -2 * k * h
    band[1, :-1] -= link
    band[1, 1:] -= link
    band[1, -1] -= end_link
    rhs = np.zeros(n)
    rhs[-1] = -end_link * r_end
    f = solve_banded((1, 1), band, rhs)
    pick = [int(1.5 * b * cells), int(2.25 * b * cells)]
    rows = np.array([[r[i], r[i]**-2] for i in pick])
    uniform, dipole = np.linalg.solve(rows, f[pick])
    return -dipole / uniform


def cubic_array_conductivity(phi, contrast, n):
    """Conduction through one octant of a simple cubic cell, k_m = 1.
    Each link between grid nodes has the exact series resistance of its line."""
    h = 0.5 / n
    a = (3 * phi / (4 * np.pi))**(1 / 3)
    c = (np.arange(n) + 0.5) * h
    ends = np.concatenate(([0.0], c, [0.5]))
    length = np.diff(ends)[:, None, None]
    chord = np.sqrt(np.maximum(a**2 - c[:, None]**2 - c[None, :]**2, 0))
    inside = np.clip(chord[None] - ends[:-1, None, None], 0, length)
    g = h**2 / (inside / contrast + length - inside)
    index = np.arange(n**3).reshape(n, n, n)
    diagonal = np.zeros(n**3)
    rows, cols, vals = [], [], []
    for axis in range(3):
        w = np.moveaxis(g[1:-1], 0, axis).ravel()
        i = np.take(index, np.arange(n - 1), axis=axis).ravel()
        j = np.take(index, np.arange(1, n), axis=axis).ravel()
        np.add.at(diagonal, i, w)
        np.add.at(diagonal, j, w)
        rows += [i, j]
        cols += [j, i]
        vals += [-w, -w]
    diagonal[index[0].ravel()] += g[0].ravel()
    diagonal[index[-1].ravel()] += g[-1].ravel()
    rhs = np.zeros(n**3)
    rhs[index[-1].ravel()] = 0.5 * g[-1].ravel()
    rows.append(index.ravel())
    cols.append(index.ravel())
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n**3, n**3)).tocsc()
    temp = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                options={"SymmetricMode": True}).solve(rhs)
    flow = np.sum(g[-1] * (0.5 - temp[index[-1]]))
    return flow / 0.25


def mean_coupled_dipole(sites, strength):
    """Mean dipole along z, relative to an isolated sphere, when every
    sphere also feels the dipole fields of all others."""
    n = len(sites)
    d = sites[:, None, :] - sites[None, :, :]
    dist = np.linalg.norm(d, axis=2)
    np.fill_diagonal(dist, 1.0)
    tensor = 3 * d[..., :, None] * d[..., None, :] / dist[..., None, None]**5
    tensor -= np.eye(3) / dist[..., None, None]**3
    tensor[np.arange(n), np.arange(n)] = 0
    big = tensor.transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    field = np.tile([0.0, 0.0, 1.0], n)
    p = np.linalg.solve(np.eye(3 * n) - strength * big, field)
    return p[2::3].mean()


def pair_multipoles(m, distance, contrast, lmax):
    """Multipoles of one of two equal spheres (a = 1) in a unit gradient
    along (m = 0) or across (m = 1) the line of centres."""
    l = np.arange(1, lmax + 1)
    response = l * (contrast - 1) / (l * contrast + l + 1)
    total = l[:, None] + l[None, :]
    coupling = comb(total, l[:, None] + m) / float(distance)**(total + 1)
    sign = -1 if m == 0 else 1
    rhs = np.zeros(lmax)
    rhs[0] = -response[0]
    return np.linalg.solve(np.eye(lmax)
                           + sign * response[:, None] * coupling, rhs)


def pair_integral(contrast, lmax, nodes=60):
    """I in the mean strength beta a^3 (1 + phi I) for random hard spheres."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    t, w = (x + 1) / 2, w / 2
    b = beta_of(contrast, 1.0)
    result = 0.0
    for ti, wi in zip(t, w):
        distance = 2 * ti**(-1 / 3)
        along = pair_multipoles(0, distance, contrast, lmax)[0]
        across = pair_multipoles(1, distance, contrast, lmax)[0]
        excess = -(along + 2 * across) / (3 * b) - 1
        result += wi * excess * 8 / ti**2
    return result


def surface_spread(m, distance, lmax=25):
    """Temperature variation over a perfectly conducting sphere of a pair,
    summed directly from the fields of both spheres."""
    coef = pair_multipoles(m, distance, 1e10, lmax)
    theta = np.linspace(0.0, np.pi, 41)
    z, rho = np.cos(theta), np.sin(theta)
    r2 = np.hypot(rho, distance - z)
    z2 = (distance - z) / r2
    sign = -1 if m == 0 else 1
    phase = (-1)**m
    temp = phase * lpmv(m, 1, z)
    for l, c in enumerate(coef, start=1):
        temp = temp + c * phase * (lpmv(m, l, z)
                                   + sign * lpmv(m, l, z2) / r2**(l + 1))
    return np.ptp(temp)


# Rough typical inputs: aluminium spheres in a silicone gap filler (SI units)
k_m, k_i, phi = 0.20, 240.0, 0.10
radius, layer, flux = 10e-6, 200e-6, 5e4
temperature, contact = 350.0, 5e-8
contrast = k_i / k_m
beta = beta_of(k_i, k_m)
k_e = maxwell(k_i, k_m, phi)

# Solving the matching condition symbolically
ke_s, km_s, ki_s, phi_s = sp.symbols("k_e k_m k_i phi", positive=True)
beta_s = (ki_s - km_s) / (ki_s + 2 * km_s)
root = sp.solve(sp.Eq(ke_s - km_s, phi_s * beta_s * (ke_s + 2 * km_s)), ke_s)
assert len(root) == 1
assert sp.simplify(root[0] - maxwell(ki_s, km_s, phi_s)) == 0
slope = sp.diff(root[0] / km_s, phi_s).subs(phi_s, 0)
assert sp.simplify(slope - 3 * beta_s) == 0

# Dipole of a single sphere from the radial heat equation
sphere_error = 0.0
for ratio in (0.001, 0.3, 4.0, contrast):
    numeric = radial_dipole([(1, ratio)], 1.0)
    sphere_error = max(sphere_error, abs(numeric - beta_of(ratio, 1.0)))
assert sphere_error < 2e-4
beta_numeric = numeric

# Contact resistance, including the size at which the filler is invisible
for ratio, res in ((contrast, 0.2), (5.0, 0.5), (5.0, 3.0)):
    reduced = ratio / (1 + ratio * res)
    numeric = radial_dipole([(1, ratio)], 1.0, res)
    assert abs(numeric - beta_of(reduced, 1.0)) < 2e-4
hidden = radial_dipole([(1, contrast)], 1.0, 1 - 1 / contrast)
assert abs(hidden) < 2e-4

# A coated sphere with phi = 1/8 is invisible in the Maxwell medium
coat = [(1, contrast), (2, 1.0)]
neutral = radial_dipole(coat, maxwell(contrast, 1.0, 1 / 8)) / 8
bare = radial_dipole(coat, 1.0) / 8
assert abs(neutral) < 2e-4 and abs(bare) > 0.1

# Far field of many scattered dipoles against one dipole at the centre
rng = np.random.default_rng(4)
points = rng.normal(size=(400, 3))
points *= (rng.random(400)**(1 / 3) / np.linalg.norm(points, axis=1))[:, None]
direction = np.array([1.0, 1.0, 2.0]) / np.sqrt(6)
far_error = []
for distance in (10.0, 100.0):
    d = distance * direction - points
    summed = np.sum(d[:, 2] / np.linalg.norm(d, axis=1)**3)
    central = len(points) * direction[2] / distance**2
    far_error.append(abs(summed / central - 1))
assert far_error[0] < 0.1 and far_error[1] < 0.01

# Mutual coupling in a ball and in a long box of the same lattice
axis = np.arange(-5, 6)
lattice = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T.astype(float)
ball = lattice[np.linalg.norm(lattice, axis=1) < 4.6]
box = np.array(np.meshgrid(np.arange(5), np.arange(5),
                           np.arange(20))).reshape(3, -1).T.astype(float)
strength = beta * 3 * phi / (4 * np.pi)
ball_mean = mean_coupled_dipole(ball, strength)
box_mean = mean_coupled_dipole(box, strength)
assert abs(ball_mean - 1) < 0.015 and box_mean > 1.03

# Direct conduction calculation for a simple cubic array
grid = [cubic_array_conductivity(phi, contrast, n) for n in (16, 24)]
ratio_maxwell = k_e / k_m
ratio_linear = 1 + 3 * beta * phi
# a few per cent allows for the coarse grid at the curved surface
assert abs((grid[-1] - 1) / (ratio_maxwell - 1) - 1) < 0.03
assert abs(grid[-1] - ratio_maxwell) < abs(grid[-1] - ratio_linear)

# Two-sphere interactions of a random dispersion
assert surface_spread(0, 2.5) < 1e-4 and surface_spread(1, 2.5) < 1e-4
dipole_only = pair_integral(contrast, 1)
dipole_formula = 2 * beta / 3 * np.log((8 + beta) / (8 - 2 * beta))
assert abs(dipole_only - dipole_formula) < 1e-6
pair_half, pair_full = (pair_integral(contrast, n) for n in (30, 60))
assert abs(pair_full / pair_half - 1) < 0.02
x_pair = phi * beta * (1 + phi * pair_full)
k_pair = k_m * (1 + 2 * x_pair) / (1 - x_pair)

# Other neglected effects, and changes of the input conductivities
# The radiative scale takes one particle diameter as the photon path and leaves
# out the refractive index; a clear matrix can give a share about ten times larger.
k_i_contact = k_i / (1 + k_i * contact / radius)
k_contact = maxwell(k_i_contact, k_m, phi)
k_half = maxwell(k_i / 2, k_m, phi)
invisible_radius = contact / (1 / k_m - 1 / k_i)
k_radiation = 4 * constants.sigma * temperature**3 * 2 * radius
k_matrix_up = maxwell(k_i, 1.1 * k_m, phi)
# centres uniformly spread between the walls, at the same mean loading;
# only the depletion near the walls is counted: the coupling of spheres to their
# images in well-conducting walls raises k_e by a similar amount
z = (np.arange(20000) + 0.5) / 20000 * layer
s = np.minimum(np.minimum(z, layer - z) / radius, 2) - 1
phi_core = phi * layer / (layer - 2 * radius)
phi_local = phi_core * 0.75 * (s - s**3 / 3 + 2 / 3)
assert abs(phi_local.mean() - phi) < 1e-5
k_wall = 1 / np.mean(1 / maxwell(k_i, k_m, phi_local))


def change(value):
    return 100 * (value / k_e - 1)


print(f"matrix conductivity k_m = {k_m:.2f} W/(m K)")
print(f"aluminium conductivity k_i = {k_i:.0f} W/(m K)")
print(f"volume fraction phi = {phi:.2f}")
print(f"sphere radius a = {radius*1e6:.0f} um")
print(f"layer thickness = {layer*1e6:.0f} um")
print(f"heat flux = {flux/1e4:.1f} W/cm2")
print(f"working temperature = {temperature:.0f} K")
print(f"contrast k_i/k_m = {contrast:.0f}")
print(f"beta, formula = {beta:.5f}")
print(f"beta, radial solution = {beta_numeric:.5f}")
print(f"largest beta error, four contrasts = {sphere_error:.1e}")
print(f"phi*beta = {phi*beta:.5f}")
print(f"k_e/k_m, Maxwell = {ratio_maxwell:.4f}")
print(f"k_e/k_m, first order in phi = {ratio_linear:.4f}")
print(f"k_e/k_m, perfect filler = {(1+2*phi)/(1-phi):.4f}")
print(f"k_e, Maxwell = {k_e:.4f} W/(m K)")
print(f"layer resistance, filled = {layer/k_e*1e4:.2f} K cm2/W")
print(f"layer resistance, unfilled = {layer/k_m*1e4:.2f} K cm2/W")
print(f"temperature drop, filled = {flux*layer/k_e:.1f} K")
print(f"temperature drop, unfilled = {flux*layer/k_m:.1f} K")
print(f"far-field deviation at 10 R = {100*far_error[0]:.3f} %")
print(f"far-field deviation at 100 R = {100*far_error[1]:.4f} %")
print(f"spheres in lattice ball = {len(ball)}")
print(f"mean coupled/isolated dipole, ball = {ball_mean:.4f}")
print(f"spheres in 5x5x20 box = {len(box)}")
print(f"mean coupled/isolated dipole, box = {box_mean:.4f}")
print(f"coated sphere S/b^3 in matrix = {bare:.5f}")
print(f"coated sphere S/b^3 in Maxwell medium = {neutral:.1e}")
print(f"cubic array k_e/k_m, 16^3 grid = {grid[0]:.4f}")
print(f"cubic array k_e/k_m, 24^3 grid = {grid[1]:.4f}")
print(f"pair integral I, dipoles only = {dipole_only:.4f}")
print(f"pair integral I, 30 multipoles = {pair_half:.4f}")
print(f"pair integral I, 60 multipoles = {pair_full:.4f}")
print(f"phi^2 coefficient, Maxwell = {3*beta**2:.3f}")
print(f"phi^2 coefficient, random = {3*beta**2+3*beta*pair_full:.3f}")
print(f"k_e with random pairs = {k_pair:.4f} W/(m K)")
print(f"change of k_e, random pairs = {change(k_pair):+.2f} %")
print(f"contact resistance R_b = {contact:.1e} m2 K/W")
print(f"k_i reduced by contact = {k_i_contact:.1f} W/(m K)")
print(f"change of k_e, contact = {change(k_contact):+.3f} %")
print(f"radius of invisible filler = {invisible_radius*1e9:.2f} nm")
print(f"change of k_e, k_i halved = {change(k_half):+.3f} %")
print(f"radiative conductivity scale over one diameter = {k_radiation:.1e} W/(m K)")
print(f"radiative scale over one diameter / k_m = {100*k_radiation/k_m:.3f} %")
print(f"volume fraction in layer core = {phi_core:.4f}")
print(f"change of k_e, wall depletion alone = {change(k_wall):+.2f} %")
print(f"change of k_e, k_m up 10 % = {change(k_matrix_up):+.2f} %")
print("OK")
```

It prints:

```
matrix conductivity k_m = 0.20 W/(m K)
aluminium conductivity k_i = 240 W/(m K)
volume fraction phi = 0.10
sphere radius a = 10 um
layer thickness = 200 um
heat flux = 5.0 W/cm2
working temperature = 350 K
contrast k_i/k_m = 1200
beta, formula = 0.99750
beta, radial solution = 0.99750
largest beta error, four contrasts = 3.6e-06
phi*beta = 0.09975
k_e/k_m, Maxwell = 1.3324
k_e/k_m, first order in phi = 1.2993
k_e/k_m, perfect filler = 1.3333
k_e, Maxwell = 0.2665 W/(m K)
layer resistance, filled = 7.51 K cm2/W
layer resistance, unfilled = 10.00 K cm2/W
temperature drop, filled = 37.5 K
temperature drop, unfilled = 50.0 K
far-field deviation at 10 R = 0.105 %
far-field deviation at 100 R = 0.0134 %
spheres in lattice ball = 437
mean coupled/isolated dipole, ball = 1.0005
spheres in 5x5x20 box = 500
mean coupled/isolated dipole, box = 1.0765
coated sphere S/b^3 in matrix = 0.12469
coated sphere S/b^3 in Maxwell medium = -2.8e-07
cubic array k_e/k_m, 16^3 grid = 1.3317
cubic array k_e/k_m, 24^3 grid = 1.3323
pair integral I, dipoles only = 0.2689
pair integral I, 30 multipoles = 0.5009
pair integral I, 60 multipoles = 0.5012
phi^2 coefficient, Maxwell = 2.985
phi^2 coefficient, random = 4.485
k_e with random pairs = 0.2702 W/(m K)
change of k_e, random pairs = +1.40 %
contact resistance R_b = 5.0e-08 m2 K/W
k_i reduced by contact = 109.1 W/(m K)
change of k_e, contact = -0.083 %
radius of invisible filler = 10.01 nm
change of k_e, k_i halved = -0.069 %
radiative conductivity scale over one diameter = 1.9e-04 W/(m K)
radiative scale over one diameter / k_m = 0.097 %
volume fraction in layer core = 0.1111
change of k_e, wall depletion alone = -0.41 %
change of k_e, k_m up 10 % = +9.99 %
OK
```
